# Fringe contrast of path-entangled N-photon exposure with lossy arms

Two beams cross on a resist film and write a line grating. If the light is a path-entangled state of \(N\) photons, and the resist responds by absorbing all \(N\) at once, the grating is \(N\) times finer than the one-photon grating at the same wavelength and angle. Real arms contain mirrors, lenses and surfaces that lose photons, and a single lost photon removes the \(N\)-photon event. The question is what such losses do to the contrast of the grating, as distinct from the exposure rate.

## Setting and assumptions

Let \(a\) and \(b\) be the annihilation operators of the two arms. The source delivers

\[
|\psi\rangle=\sqrt p\,|N,0\rangle+\sqrt{1-p}\,|0,N\rangle ,\qquad 0<p<1 ,
\]

where \(|n,m\rangle\) has \(n\) photons in arm \(a\) and \(m\) in arm \(b\). The balanced state has \(p=1/2\). The assumptions are these.

1. Each arm has a linear loss ahead of the film, with intensity transmissions \(A\) and \(B\), \(0<A,B\le1\). No light enters through the loss channels.
2. On the film the arms overlap fully, with the same polarization (perpendicular to the plane of incidence). Apart from a constant factor, the field there is \(E=a+e^{i\varphi}b\), with \(\varphi\) the relative phase at the point considered.
3. The resist responds by \(N\)-photon absorption alone, without an intermediate resonance, at a rate proportional to \(G_N=\langle (E^\dagger)^N E^N\rangle\).

For plane waves of wavelength \(\lambda\) incident at angles \(\pm\theta\), the fields vary along the film as \(e^{\pm 2\pi i x\sin\theta/\lambda}\), so \(\varphi\) changes by \(4\pi x\sin\theta/\lambda\) over a distance \(x\). The visibility of a signal is \(V=(\max-\min)/(\max+\min)\), taken over \(\varphi\).

## Lemma 1: losses rescale the operators

**Statement.** For every \(k\ge1\), the value of \(G_k=\langle (E^\dagger)^kE^k\rangle\) after the losses is the squared norm of \((\sqrt A\,a+e^{i\varphi}\sqrt B\,b)^k|\psi\rangle\).

**Proof.** A linear loss acts as a beam splitter that mixes the arm with an empty mode:

\[
a\to\sqrt A\,a+\sqrt{1-A}\,v,\qquad b\to\sqrt B\,b+\sqrt{1-B}\,w .
\]

The second terms are needed to keep \([a,a^\dagger]=1\). Any phase acquired in an arm is absorbed in \(\varphi\). Insert these into \(E^k\) and expand. The operators \(a,b,v,w\) are all annihilation operators of different modes and commute, so in each product a factor \(v\) or \(w\) can be moved to the far right, where it acts on an empty mode and gives zero. Only the terms free of \(v\) and \(w\) survive. Since \(G_k\) is the squared norm of \(E^k\) acting on the state, the lemma follows. ∎

## Theorem

Under assumptions 1 to 3,

\[
\frac{G_N}{N!}=pA^N+(1-p)B^N+2\sqrt{p(1-p)}\,(AB)^{N/2}\cos N\varphi . \tag{1}
\]

For the balanced state the mean over \(\varphi\) is \((A^N+B^N)/2\), and the visibility is

\[
V_N=\frac{2(AB)^{N/2}}{A^N+B^N}. \tag{2}
\]

If \(A=B=\eta\), the signal is reduced by the factor \(\eta^N\) at every phase, and for the balanced state \(V_N=1\).

**Proof.** Since \(a\) and \(b\) commute, the binomial theorem gives

\[
(\sqrt A\,a+e^{i\varphi}\sqrt B\,b)^N=\sum_{j=0}^N\binom Nj A^{j/2}B^{(N-j)/2}e^{i(N-j)\varphi}\,a^jb^{N-j}.
\]

Acting on \(|N,0\rangle\), any power of \(b\) gives zero, so only \(j=N\) remains. Acting on \(|0,N\rangle\), only \(j=0\) remains. With \(a^N|N,0\rangle=b^N|0,N\rangle=\sqrt{N!}\,|0,0\rangle\), the result is

\[
\sqrt{N!}\left[\sqrt p\,A^{N/2}+\sqrt{1-p}\,e^{iN\varphi}B^{N/2}\right]|0,0\rangle .
\]

Both components end in the same state, so their amplitudes add and interfere. The squared modulus of the bracket is (1).

For \(p=1/2\) the right side of (1) is \(\tfrac12[A^N+B^N+2(AB)^{N/2}\cos N\varphi]\). The cosine averages to zero, which gives the mean. The extrema, at \(\cos N\varphi=\pm1\), are \(\tfrac12(A^{N/2}\pm B^{N/2})^2\). Their difference is \(2(AB)^{N/2}\) and their sum is \(A^N+B^N\); the quotient is (2). Setting \(A=B=\eta\) gives \(\eta^N(1+\cos N\varphi)\), whose minimum is zero. ∎

**Remark (period).** The signal repeats when \(N\varphi\) grows by \(2\pi\), that is, over the distance \(\lambda/(2N\sin\theta)\). Single photons of wavelength \(\lambda/N\) at the same angle would give the same period.

## Lemma 2: why the contrast survives

**Statement.** Take \(p=1/2\). After the losses, the part of the state with \(n\) photons left, \(0<n<N\), has no coherence between \(|n,0\rangle\) and \(|0,n\rangle\). The part with all \(N\) photons left is pure.

**Proof.** If \(m\ge1\) photons are lost from \(|N,0\rangle\), they sit in loss mode \(v\) and \(w\) is empty. If \(m\) are lost from \(|0,N\rangle\), they sit in \(w\) and \(v\) is empty. These two states of the loss modes are orthogonal, so the interference term vanishes when the loss modes are traced out. If nothing is lost, both loss modes are empty in both cases, and the arms are left in the unnormalized pure state

\[
\tfrac1{\sqrt2}\left(A^{N/2}|N,0\rangle+B^{N/2}|0,N\rangle\right). \qquad ∎
\]

A lost photon thus carries away the record of its path, but the event in which it was lost cannot expose the resist by \(N\)-photon absorption. The events that do expose it have left no record. Unequal losses still do harm, because survival of all \(N\) photons then favours the better arm. Measure this bias by \(D=|A^N-B^N|/(A^N+B^N)\). From \((A^N-B^N)^2+4A^NB^N=(A^N+B^N)^2\) it follows that

\[
V_N^2+D^2=1 .
\]

## Corollary 1: sensitivity to imbalance

Put \(L=\ln(A/B)\) and divide numerator and denominator of (2) by \((AB)^{N/2}\):

\[
V_N=\frac{2}{(A/B)^{N/2}+(B/A)^{N/2}}=\frac1{\cosh(NL/2)} . \tag{3}
\]

For a given \(N\), the contrast depends on the transmissions only through their ratio. Since \(1/\cosh u=1-u^2/2+\dots\), a small imbalance costs \(1-V_N\approx N^2L^2/8\), which grows as \(N^2\) at fixed \(A/B\). When one arm is nearly blocked, \(B\ll A\), (2) tends to \(2(B/A)^{N/2}\), which falls faster for larger \(N\). To keep \(V_N\ge V_0\), (3) requires

\[
\frac AB\le\exp\left[\frac2N\,\mathrm{arcosh}\frac1{V_0}\right]\qquad(A\ge B).
\]

## Corollary 2: two ways to restore full contrast

Let \(A>B\). The first way is to attenuate arm \(a\) down to \(B\). The theorem then gives \(V_N=1\) with mean signal \(B^N\).

The second is to change the source. The minimum of (1) is \((\sqrt p\,A^{N/2}-\sqrt{1-p}\,B^{N/2})^2\), which vanishes if \(pA^N=(1-p)B^N\), that is,

\[
p=\frac{B^N}{A^N+B^N}.
\]

The two terms \(pA^N\) and \((1-p)B^N\) are then equal, and the mean signal is their sum, \(2A^NB^N/(A^N+B^N)\). Its ratio to \(B^N\) is \(2A^N/(A^N+B^N)>1\), so reweighting gives the higher rate per state delivered. This comparison assumes that the source makes the unequal state directly; if it is obtained by discarding photons from a balanced one, the discarded events must be counted as well.

## Proposition: a one-photon background removes the protection

The statement about equal losses depends on assumption 3, among others. Suppose that the resist also absorbs single photons weakly, and that both kinds of absorption have the same chemical effect and add.

**Statement.** For the balanced state with \(N\ge2\), the one-photon signal has no fringes. If \(r\) is its ratio to the mean \(N\)-photon signal, the total visibility is \(V_N/(1+r)\). For equal arms, \(r\propto\eta^{1-N}\).

**Proof.** By Lemma 1 with \(k=1\), the state to consider is

\[
(\sqrt A\,a+e^{i\varphi}\sqrt B\,b)|\psi\rangle=\sqrt{\tfrac N2}\left(\sqrt A\,|N-1,0\rangle+e^{i\varphi}\sqrt B\,|0,N-1\rangle\right).
\]

For \(N\ge2\) the two terms are orthogonal, so \(\varphi\) drops out of the norm and \(G_1=N(A+B)/2\). A constant background leaves \(\max-\min\) unchanged. It raises \(\max+\min\), which for a sinusoidal signal is twice the mean, by the factor \(1+r\). Finally, \(r\) is proportional to \(G_1\) divided by the mean of \(G_N\), hence to \(\eta/\eta^N\). ∎

With such a background, equal losses do lower the total contrast, because pairs and larger groups of photons are thinned out faster than single photons.

## Example: photon pairs on a violet-sensitive resist

Take \(N=2\), \(\lambda=810\) nm and \(\theta=60^\circ\) in air. Each photon carries 1.531 eV, and the pair together 3.061 eV, the energy of one 405 nm photon. The round values \(A=0.90\) and \(B=0.70\) describe one good and one poorer arm. The period is

\[
\frac{810\ \text{nm}}{4\times0.866}=233.8\ \text{nm},
\]

against 467.7 nm for one-photon fringes at 810 nm.

In units of the lossless mean, the mean signal is \((0.81+0.49)/2=0.65\). The extrema are \((0.90\pm0.70)^2/2\), or 1.28 and 0.02, and

\[
V_2=\frac{2\times0.63}{0.81+0.49}=0.969 .
\]

Attenuating the better arm to 0.70 makes the visibility 1 and lowers the mean to 0.49. Reweighting the source to \(p=0.49/1.30=0.377\) also gives 1, with a mean of 0.611.

With the same two arms, larger \(N\) gives the following values. The last column is the largest \(A/B\) that keeps \(V_N\ge0.9\).

| \(N\) | \(V_N\) | mean signal | allowed \(A/B\) |
|---|---|---|---|
| 1 | 0.992 | 0.800 | 2.55 |
| 2 | 0.969 | 0.650 | 1.60 |
| 3 | 0.933 | 0.536 | 1.37 |
| 4 | 0.886 | 0.448 | 1.26 |

The actual ratio is \(0.90/0.70=1.29\), which exceeds the limit for \(N=4\) but not for the smaller \(N\). Two equal arms of transmission 0.80 would have \(V_N=1\) throughout, while their mean signal \(0.80^N\) falls from 0.80 at \(N=1\) to 0.41 at \(N=4\).

## What the model leaves out, for the same numbers

The following inputs are rough: a two-photon cross-section \(\delta=100\) GM \(=10^{-48}\) cm\(^4\) s, a pair correlation time \(T=100\) fs, a spot of \(S=10^{-6}\) cm\(^2\) (10 µm by 10 µm), and \(R=10^9\) pairs per second. The pairs are assumed to come from a continuous, narrow-band pump. The relative delay of the arms, which reaches 29 fs at the edge of the spot, then does not wash out the two-photon fringes; with a single 100 fs pulse it would lower their contrast there.

**Exposure time.** In steady coherent light of photon flux \(F\), a molecule is excited at the rate \(\delta F^2\). For a pair spread over area \(S\) and time \(T\), replace \(F^2\) by \(G_2/(ST)^2\) and multiply by the duration \(T\). This gives an order-of-magnitude probability \(\delta G_2/(S^2T)\) per molecule. By (1), the mean of \(G_2\) is \(A^2+B^2=1.30\), so

\[
P=\frac{10^{-48}\times1.30}{10^{-12}\times10^{-13}}=1.3\times10^{-23}.
\]

Exciting 1% of the molecules by pair absorption alone then takes \(0.01/(RP)\), of the order of \(10^{12}\) s, or tens of thousands of years. For these inputs the contrast formula describes events far too rare for a practical exposure.

**One-photon absorption.** With a one-photon cross-section \(\sigma_1\) at 810 nm, the same replacement gives a probability \(\sigma_1G_1/S\), where \(G_1=A+B\). Hence

\[
r=\frac{\sigma_1(A+B)\,ST}{\delta(A^2+B^2)} .
\]

The contrast drops by a tenth of its value when \(r=1/9\), which means \(\sigma_1=9\times10^{-31}\) cm\(^2\). To see whether a resist could stay below this, assume a cross-section of \(10^{-17}\) cm\(^2\) at 405 nm and an absorption tail that falls as \(e^{-\Delta/w}\), where \(\Delta=1.531\) eV is the energy missing at 810 nm. A constant width \(w\) over so large a range is a bold extrapolation, and the outcome depends strongly on it:

- \(w=25.4\) meV, the thermal energy at 295 K: \(r\approx10^{-14}\), and the visibility stays at 0.969.
- \(w=50\) meV: \(\sigma_1=5\times10^{-31}\) cm\(^2\), \(r\approx0.06\), visibility 0.91.
- \(w=60\) meV: \(\sigma_1=8\times10^{-29}\) cm\(^2\), \(r\approx10\), visibility 0.09.

These values inherit the uncertainty of the order-of-magnitude pair probability above: if it is halved, \(r\) doubles and the visibility at 50 meV falls from 0.91 to 0.86. The contrast of a real film therefore cannot be predicted from \(A\) and \(B\) alone; the residual absorption at 810 nm has to be known. The 50 meV case also shows the proposition at work. For equal arms with \(\eta=1\), 0.5 and 0.1, the ratio \(r\) is 0.05, 0.10 and 0.51, and the total visibility falls from 0.95 to 0.91 and 0.66, although the two-photon part has visibility 1 in all three cases.

**Phase jitter.** If \(\varphi\) fluctuates during the exposure with a Gaussian distribution of rms width \(s\), averaging \(\cos N\varphi\) multiplies it by \(e^{-N^2s^2/2}\). A path jitter of 10 nm gives \(s=2\pi\times10/810=0.078\) rad. For \(N=2\) the factor is 0.988, and without background the visibility becomes 0.958. The jitter thus costs about 1.2% of the contrast, less than the 3.1% lost through the unequal arms.

**Photons from different pairs.** The flux on the film is \(F=R(A+B)/S\). Treating the pairs as independent, the ratio of \(\delta F^2\) to the rate \(RP\) is

\[
RT\,\frac{(A+B)^2}{A^2+B^2}=10^{-4}\times\frac{2.56}{1.30}\approx2\times10^{-4},
\]

which is negligible here. The ratio grows in proportion to \(R\), so a brighter source shortens the exposure but also raises this share.

Of the effects sized here, one-photon absorption can do the most damage to the contrast, and for the inputs used the low pair absorption rate makes a two-photon exposure impractically long. Balancing the arms cures neither. What it does secure, for the balanced state and under assumptions 1 to 3, is full contrast of the \(N\)-photon part of the exposure.
